# Why a closed C-V loop can hide interface traps

**Q:** I swept the gate of an n-type MOS capacitor from accumulation into depletion and back. The two high-frequency C-V curves lie on top of each other. Traps capture and release charge with a delay, so they would have opened the loop. I conclude that the interface has no traps.

**A:** Let us first find what the distance between the curves measures. Take acceptor-like interface levels: neutral when empty, charge \(-q\) when filled. Level \(j\) has density \(N_j\) per area and filled fraction \(f_j\). Let \(\psi\) be the band bending, positive in accumulation, and let the gate voltage \(V\) be counted from the flat-band voltage of a trap-free device. The oxide carries the voltage \(V-\psi\), so the gate charge is \(C_{ox}(V-\psi)\). Neutrality requires

\[
C_{ox}(V-\psi)+Q_s-q\sum_j N_jf_j=0 ,
\]

and therefore

\[
V=\psi-\frac{Q_s(\psi)}{C_{ox}}+\frac{q}{C_{ox}}\sum_j N_jf_j .
\tag{1}
\]

**Q:** Does the semiconductor charge \(Q_s\) depend on \(\psi\) alone, whatever the sweep direction?

**A:** It does if the donors are ionized, the electrons obey Boltzmann statistics and there are no holes. Let \(\phi(x)\) be the potential relative to the bulk, \(\phi_t=kT/q\), and \(\varepsilon\) the semiconductor permittivity. Poisson's equation is

\[
\phi''=\frac{qN_D}{\varepsilon}\left(e^{\phi/\phi_t}-1\right).
\]

Multiply by \(2\phi'\) and integrate from the bulk, where \(\phi=\phi'=0\), to the surface, where \(\phi=\psi\):

\[
\phi'^2=\frac{2qN_D}{\varepsilon}\left[\phi_t\left(e^{\psi/\phi_t}-1\right)-\psi\right].
\]

Gauss's law gives \(Q_s=\varepsilon\phi'\) at the surface. In accumulation the potential falls into the bulk, so \(\phi'\) and \(Q_s\) are negative. With \(u=\psi/\phi_t\) and \(h=e^u-1-u\),

\[
Q_s=-\mathrm{sgn}(u)\sqrt{2q\varepsilon N_D\phi_t\,h},\qquad
C_s=-\frac{dQ_s}{d\psi}=\sqrt{\frac{q\varepsilon N_D}{\phi_t}}\;\frac{|e^u-1|}{\sqrt{2h}} .
\]

Now let the probe signal be too fast for the traps, so that every \(f_j\) is frozen during one cycle. Equation (1) gives \(\delta V=\delta\psi\,(1+C_s/C_{ox})\), while the gate charge changes by \(C_{ox}(\delta V-\delta\psi)=C_s\,\delta\psi\). The ratio is

\[
C=\frac{C_{ox}C_s}{C_{ox}+C_s}.
\]

**Q:** So equal capacitance means equal band bending?

**A:** Yes, provided \(C_s\) rises steadily with \(\psi\). Its square is proportional to \(h'^2/2h\), whose derivative is

\[
\frac{h'\,(2hh''-h'^2)}{2h^2},\qquad
2hh''-h'^2=e^{2u}-2ue^u-1=2e^u(\sinh u-u).
\]

Both \(h'=e^u-1\) and \(\sinh u-u\) have the sign of \(u\), so the derivative is positive on either side of flat band, and \(C_s\) is continuous there. Compare the sweeps at one capacitance. The first two terms of (1) are then equal and cancel:

\[
V_{down}-V_{up}=\frac{q}{C_{ox}}\sum_jN_j\left(f_{j,down}-f_{j,up}\right).
\tag{2}
\]

The loop opening measures a difference of occupations. A level with the same occupation on both sweeps drops out, however large its density.

**Q:** That is algebra. A real trap needs time to fill and empty. Can its occupation really agree closely on both sweeps?

**A:** That depends on its rates. Let \(g=1-f\) be the empty fraction, \(n_s=N_De^{\psi/\phi_t}\) the surface electron density, \(c\) the capture coefficient and \(e_n\) the emission rate. Then

\[
\frac{dg}{dt}=e_n(1-g)-c\,n_s\,g=-\frac{g-g_0}{\tau},\qquad
\tau=\frac1{e_n+cn_s},\quad g_0=\frac{e_n}{e_n+cn_s}.
\tag{3}
\]

In equilibrium \(f/g=cn_s/e_n\). For a level at depth \(E\) below the conduction band, with degeneracy one, the Fermi function gives \(f/g=(n_s/N_c)e^{E/kT}\). Equating the two,

\[
e_n=cN_c\,e^{-E/kT}.
\]

The emission time \(1/e_n\) thus grows exponentially with depth.

Suppose first that \(\tau\) is short compared with the time over which \(g_0\) changes. To first order, (3) gives \(g=g_0-\tau\,dg_0/dt\). Since \(g_0=1/(1+cn_s/e_n)\) and \(n_s\) is exponential in \(\psi\),

\[
\frac{dg_0}{d\psi}=-\frac{g_0(1-g_0)}{\phi_t},\qquad
C_{it}\equiv-qN\frac{dg_0}{d\psi}=\frac{qN}{\phi_t}g_0(1-g_0).
\]

With this one level following the ramp, differentiating (1) gives \(dV/d\psi=(C_{ox}+C_s+C_{it})/C_{ox}\). At ramp rate \(\pm R\), therefore, \(d\psi/dt=\pm RC_{ox}/(C_{ox}+C_s+C_{it})\). The lag \(g-g_0=\tau(C_{it}/qN)\,d\psi/dt\) is positive going up and negative going down, so the two lags add in the difference:

\[
g_{up}-g_{down}=\frac{2R\tau}{qN}\,\frac{C_{it}C_{ox}}{C_{ox}+C_s+C_{it}} .
\]

Because \(f_{down}-f_{up}=g_{up}-g_{down}\), equation (2) becomes

\[
V_{down}-V_{up}=2R\tau\,\frac{C_{it}}{C_{ox}+C_s+C_{it}}<\frac{2R}{e_n}.
\tag{4}
\]

The bound does not contain the trap density. Adding more fast traps cannot push the opening past it, at this order.

**Q:** Give me numbers for a device I might measure.

**A:** Take rough typical values for 4H-SiC at 300 K: a 50 nm oxide with \(C_{ox}=69.06\) nF/cm², \(N_D=10^{16}\) cm⁻³, \(N_c=1.7\times10^{19}\) cm⁻³ and \(c=10^{-15}\times2\times10^{7}=2\times10^{-8}\) cm³/s. The gate goes from 6 V to −1.5 V and back at 0.1 V/s, which takes 150 s. Put \(5\times10^{11}\) cm⁻² traps at 0.50 eV. Their emission time is 0.738 ms, so

\[
\frac{2R}{e_n}=2\times0.1\ \mathrm{V/s}\times0.738\ \mathrm{ms}=0.148\ \mathrm{mV}.
\]

The largest value of (4) along the sweep is 0.097 mV. Integrating (3) numerically together with (1), without assuming a small lag, also gives 0.097 mV. Yet when filled, these traps displace the curve by

\[
\frac{qN}{C_{ox}}=\frac{1.602\times10^{-19}\times5\times10^{11}}{69.06\times10^{-9}}\ \mathrm{V}=1.16\ \mathrm{V}.
\]

**Q:** Fine, fast traps follow. But deep traps are slow, and slow traps are what hysteresis should catch.

**A:** Slow compared with what? Add \(10^{12}\) cm⁻² traps at 1.50 eV, already filled by an earlier accumulation bias. From (3), \(dg/dt\le e_n\), because capture can only reduce \(g\). Starting from \(g\approx0\),

\[
g(t)\le e_n t .
\tag{5}
\]

The emission time is \(4.65\times10^{13}\) s, so one loop empties at most \(150/(4.65\times10^{13})=3.2\times10^{-12}\) of the level. The integrated kinetics give \(1.2\times10^{-12}\).

**Q:** Perhaps the Fermi level simply never passes below those traps.

**A:** It does pass. At −1.5 V the band bending is −2.60 V. The surface Fermi level lies \(\phi_t\ln(N_c/N_D)-\psi=0.19+2.60=2.79\) eV below the conduction band, well below the trap. The Fermi function would leave a filled fraction of about \(2\times10^{-22}\). The traps stay filled because the electrons have no time to leave. With \(f=1\) throughout, the level adds a constant to (1):

\[
\Delta V=\frac{qN}{C_{ox}}=2.32\ \mathrm{V},
\]

just as a fixed interface charge of density \(-qN\) would.

Both levels are present in the simulated loop that opens by 0.097 mV. At flat band both are filled and the curve sits at \(1.16+2.32=3.48\) V instead of 0 V. At \(\psi=-1\) V the fast level has emptied and the shift is 2.32 V. The fast traps therefore stretch the curve by 1.16 V, the deep traps move it rigidly, and neither opens it.

**Q:** Then when does a trap open the loop?

**A:** When it emits too slowly to follow the ramp, yet fast enough to lose a noticeable part of its electrons during the loop. I kept this interface and sweep fixed and added a probe level of \(10^{11}\) cm⁻², whose full shift is 232 mV. The largest opening was:

| Probe depth (eV) | Opening (mV) |
|---|---|
| 0.40 | 0.10 |
| 0.60 | 2.5 |
| 0.70 | 104 |
| 0.75 | 198 |
| 0.80 | 113 |
| 0.90 | 3.4 |
| 1.00 | 0.10 |

Suppose you can resolve \(\delta=10\) mV. By (4) the probe is hidden if \(2R/e_n<\delta\). By (2) and (5) it is also hidden if \((qN/C_{ox})\,e_nt_{loop}<\delta\). Inserting \(e_n\) and taking logarithms, the probe is hidden if

\[
E<kT\ln\frac{cN_c\delta}{2R}=0.61\ \mathrm{eV}
\quad\text{or}\quad
E>kT\ln\frac{cN_ct_{loop}\,qN/C_{ox}}{\delta}=0.90\ \mathrm{eV}.
\]

These are sufficient conditions built from bounds. The simulated openings at the two limits are 3.6 and 3.8 mV, below the 10 mV allowed.

**Q:** I could sweep ten times more slowly and catch the deep ones.

**A:** Dividing \(R\) by ten multiplies \(t_{loop}\) by ten, so both limits move deeper by \(kT\ln10=0.06\) eV. The window slides without widening. Moving its deep edge from 0.90 to 1.50 eV would take about ten such factors of ten.

**Q:** I read my hysteresis at the flat-band capacitance. Does that matter?

**A:** In this model it removes even the visible traps. At flat band the capture time is \(1/(cN_D)=1/(2\times10^{-8}\times10^{16})=5\) ns, so a level that emptied in depletion has refilled before the upward sweep gets there. The probe at 0.80 eV opens the loop by 113 mV in depletion and by less than \(10^{-4}\) mV at flat band. Compare the whole curves.

**Q:** How would I find the traps that my loop missed?

**A:** For the fast ones, also measure the quasi-static capacitance, which is the change of gate charge on the slow ramp. Using \(dV/d\psi\) from above,

\[
C_{qs}=C_{ox}\left(1-\frac{d\psi}{dV}\right)=\frac{C_{ox}(C_s+C_{it})}{C_{ox}+C_s+C_{it}} .
\]

Hence \(1/C_{qs}=1/C_{ox}+1/(C_s+C_{it})\). The high-frequency curve obeys the same relation without \(C_{it}\), so at equal gate voltage

\[
C_{it}=\left(\frac1{C_{qs}}-\frac1{C_{ox}}\right)^{-1}-\left(\frac1C-\frac1{C_{ox}}\right)^{-1}.
\]

Since \(C_{it}=-qN\,dg_0/d\psi\), the integral \(\int C_{it}\,d\psi/q\) across the step from filled to empty gives \(N\). The changes of \(\psi\) follow from \(d\psi=(1-C_{qs}/C_{ox})\,dV\). Applied to the simulated curves, this returns \(5.0\times10^{11}\) cm⁻². The \(10^{12}\) cm⁻² deep traps do not appear, because they do not respond to the ramp either. The method also needs traps that are frozen at the probe frequency. Levels shallower than about \(kT\ln(cN_c/\omega)\approx0.28\) eV follow a 1 MHz signal and drop out: of \(5\times10^{11}\) cm⁻² traps the formula returns only about \(1\times10^{11}\) at 0.30 eV and about 1 % at 0.25 eV.

**Q:** And the deep ones?

**A:** Change their occupation by other means. Suppose light has emptied them at −1.5 V and the device is dark again. On the next upward sweep their negative charge is missing, so at the start of the sweep, for \(\psi\) from −0.82 V to about −0.6 V, the curve lies about 2.3 V to the left of the following downward sweep. The traps then capture electrons, and the curves have met by \(\psi\approx-0.45\) V, well before flat band. The loop after that closes to 0.097 mV again. A displaced curve alone would not have told you this, since fixed charge or a different gate work function can displace it too.

**Q:** How far can I carry this model over to a real SiC capacitor?

**A:** The assumption that real interfaces break is the empty stretch between the two levels. Their traps are spread over energy. A uniform density of \(10^{11}\) cm⁻² eV⁻¹, low compared with the densities usual near the SiC band edge, would place about \(0.29\times10^{11}\) cm⁻² between 0.61 and 0.90 eV. At 232 mV per \(10^{11}\) cm⁻², that corresponds to about 70 mV if all of them differed in occupation at one capacitance. Only part of them do, and integrating (3) for such a continuum gives about 23 mV instead of 0.1 mV. Traps inside the oxide, filled by tunnelling, are also left out; they can lag even at flat band. The flat-band shift of 3.5 V is large for a well-passivated oxide and was chosen to make the point plain.

The other neglected effects are smaller at 300 K. The response of the 0.50 eV traps at 1 MHz changes \(C\) by at most 0.14 %. This holds for that depth only: the same density at 0.25 to 0.35 eV would change \(C\) by 45 to 65 % and put a bump in the curve, so that one capacitance no longer fixes one \(\psi\). About 5 % of the donors are neutral in the bulk, for a rough donor depth of 0.10 eV; together with Fermi–Dirac statistics in accumulation this changes \(C\) by about 0.1 %, equally on both sweeps. Quantum confinement in accumulation acts like roughly 0.6 nm of extra oxide, about 1 % of its thickness; the ground-state depth alone, without subtracting the classical charge depth, would give 1.1 nm. Even with a pessimistic lifetime of 1 ns, thermal generation supplies about 0.07 holes per cm² in a loop, against \(10^{12}\) cm⁻² deep traps. The oxide field of 1.2 MV/cm is far below breakdown, which is roughly 10 MV/cm. The capture cross-section is the least certain input: a factor of ten in it moves both limits by 0.06 eV.

**Q:** And in a hot power device?

**A:** At 450 K the deep emission time falls to about 23 hours. One loop empties at most 0.18 % of the level, which by (2) opens the loop by at most \(0.0018\times2.32\ \mathrm{V}\approx4\) mV. A 10 mV measurement still misses it for this cross-section, though with a tenfold larger one the loop opens by about 12 mV. A day held at −1.5 V would move the curve by about 1.5 V through electron emission, and thermally generated holes could add up to about 0.25 V for a 1 ns lifetime; at 0 V the shift is only about 0.4 V, because the band bending relaxes as the level empties and capture takes over. The fast level now emits in 0.52 µs, so it partly follows a 1 MHz signal and the frozen-trap formula for \(C\) fails: \(C\) changes by up to about 70 % and no longer rises steadily with \(\psi\).

**Q:** So what may I write about my closed loop?

**A:** That for your ramp, temperature and voltage range, the number of trapped electrons per area at equal capacitance was the same on both sweeps within \(C_{ox}\delta/q\). For this oxide and 10 mV that is \(69.06\times10^{-9}\times0.010/(1.602\times10^{-19})=4.3\times10^{9}\) cm⁻². The statement holds only where the curve is steep enough to resolve \(\delta\): in our example a 10 mV gap is 0.7 % of \(C\) at flat band, but 0.08 % near 2.1 V, where the fast level pins the bands, and 0.008 % at 6 V. It also counts charge at the interface. A sheet inside the oxide counts in proportion to its distance from the gate, and mobile positive ions shift the loop the opposite way, so they can mask an opening. Within these limits the result bounds the net difference in trapped charge, while the interface in our example holds \(1.5\times10^{12}\) cm⁻² traps. The numerical output below gives the main values of the example. Its 102.7 mV for the 0.70 eV probe comes from time steps of 0.05 s; finer steps give the 104 mV in the table. Some values quoted above come from separate calculations and are not in the output, among them the 23 mV for the continuum, the 45 to 65 % change of \(C\) for shallower levels and the shifts after a day at 450 K.

## Values computed for the example and the checks

```
temperature 300 K, kT/q 25.85 mV
oxide 50 nm, permittivities 3.9 (oxide), 9.7 (SiC)
donors 1.0e+16 cm^-3, Nc 1.7e+19 cm^-3
capture section 1e-15 cm2, thermal speed 2e+07 cm/s
fast level: 0.50 eV, 5.0e+11 cm^-2
deep level: 1.50 eV, 1.0e+12 cm^-2
sweep 6.0 V to -1.5 V and back, 0.1 V/s
loop time 150 s
Cox 69.06 nF/cm2, flat-band C 53.15 nF/cm2
Debye length 37.2 nm
band bending at sweep ends 0.154 V, -2.601 V
fast level emission time 0.738 ms
deep level emission time 4.65e+13 s
loop hysteresis, simulated 0.0970 mV
loop hysteresis, lag formula 0.0972 mV
upper bound 2R/e 0.1476 mV
flat-band voltage 3.480 V (trap-free: 0 V)
shift qN/Cox: fast 1.160 V, deep 2.320 V
shift at psi = -1 V, simulated 2.320 V
deep level: largest emptied fraction 1.2e-12
deep level: Fermi filling at -1.5 V 1.9e-22
fast density from quasi-static minus HF 4.999e+11 cm^-2
emptied deep level: first loop 2.320 V
emptied deep level: next loop 0.0970 mV
probe level 1e+11 cm^-2, full shift 232.0 mV
  probe at 0.40 eV: hysteresis 0.096 mV
  probe at 0.60 eV: hysteresis 2.502 mV
  probe at 0.70 eV: hysteresis 102.716 mV
  probe at 0.75 eV: hysteresis 197.539 mV
  probe at 0.80 eV: hysteresis 113.181 mV
  probe at 0.90 eV: hysteresis 3.404 mV
  probe at 1.00 eV: hysteresis 0.097 mV
  probe at 1.20 eV: hysteresis 0.097 mV
probe at 0.80 eV, gap at flat band 0.00000 mV
resolution 10 mV: hidden if shallower than 0.609 eV
  or deeper than 0.897 eV
hysteresis at these limits 3.63, 3.78 mV
Neglected effects:
  fast-trap response at 1 MHz: 0.14 % of C
  degeneracy: n_s/Nc 0.22, psi error 2.1 mV
  neutral donors (0.10 eV level) 5.3 %
  quantum layer depth, as oxide 1.14 nm
  holes generated per loop 6.8e-02 cm^-2
  largest SiC depletion field 0.098 MV/cm
  field lowering of deep level at most 0.076 eV
  emptied fraction per loop with it 6.2e-11
  oxide field 1.17 MV/cm, log10 of tunnel A/cm2 -67
  tenfold capture section moves limits 0.060 eV
  450 K emission times: fast 0.52 us, deep 22.9 h
  450 K deep emptied fraction per loop, at most 1.8e-03
```
